**Anticrossing of two decaying levels: the Lorentzian and a full D-term model**

The program tests the net flow J = J0 W²/(ω² + W²) between two coupled levels, where W = ½(γa + γb)√(1 + 4V²/(γaγb)). Here ω is the bare level separation, V the coupling, γa and γb are the population decay rates, and J0 is the peak flow. For random parameters it solves the steady-state matrix equation numerically and asserts agreement with the formulas, including the dispersive term caused by coherent excitation. It also integrates decaying amplitudes in time and asserts the weak- and strong-coupling limits. A model with all 20 singlet and triplet D states is used to assert the level gaps, line centres, widths and summed line without the two-level reduction. For the M = 0 example the output shows a full width of 72 MHz, or 5.13 mT, against 18 MHz from decay alone and a minimum level gap of 34.6 MHz. With the singlet sublevels filled equally, the triplet sublevels empty or filled equally, and all M detected equally, the four overlapping M lines together have a width of 77.6 MHz. Reading the coupling from this width as if it belonged to one line would overstate it.

## Numerical check

```python
"""Anticrossing signal of two coupled decaying levels.

Result under test: the net flow from level a to level b is
    J = J0 * W^2 / (w^2 + W^2),   W = G*sqrt(1 + s),
    G = (ga + gb)/2,   s = 4 V^2/(ga gb),
    J0 = (ra*gb - rb*ga)/(ga + gb) * s/(1 + s).
w: bare separation, V: coupling, ga, gb: population decay rates,
ra, rb: filling rates. w, V, ga, gb share one unit (here MHz, after
division of angular frequencies and rates by 2 pi).
The two-level result is also compared with a full singlet-triplet D term:
s core electron, outer electron with l = 2, spin-orbit term zeta*l.s(outer).
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import simpson
from scipy.linalg import expm, solve_continuous_lyapunov
from scipy.optimize import brentq, minimize_scalar


def half_width(V, ga, gb):
    return 0.5 * (ga + gb) * np.sqrt(1 + 4 * V**2 / (ga * gb))


def flow_formula(w, V, ga, gb, ra, rb):
    s = 4 * V**2 / (ga * gb)
    peak = (ra * gb - rb * ga) / (ga + gb) * s / (1 + s)
    W = half_width(V, ga, gb)
    return peak * W**2 / (w**2 + W**2)


def generator(w, V, ga, gb):
    H = np.array([[w / 2, V], [V, -w / 2]])
    return -1j * H - 0.5 * np.diag([ga, gb])


def steady_matrix(w, V, ga, gb, ra, rb, f=0.0):
    """Density matrix that balances filling, coupling and decay."""
    source = np.array([[ra, f], [np.conj(f), rb]], dtype=complex)
    return solve_continuous_lyapunov(generator(w, V, ga, gb), -source)


def measure_line(profile, span):
    """Centre and full width at half height of a single-peaked profile."""
    top = minimize_scalar(lambda x: -profile(x), bounds=(-span, span),
                          method="bounded", options={"xatol": 1e-7 * span})
    half = -0.5 * top.fun
    left = brentq(lambda x: profile(x) - half, -span, top.x)
    right = brentq(lambda x: profile(x) - half, top.x, span)
    return 0.5 * (left + right), right - left


# Steady state for random parameters, with and without excited coherence
rng = np.random.default_rng(7)
for _ in range(40):
    ga, gb, V, ra, rb = rng.uniform(0.3, 3.0, 5)
    w = rng.uniform(-6, 6)
    G, W = 0.5 * (ga + gb), half_width(V, ga, gb)
    D = ra / ga - rb / gb
    rho = steady_matrix(w, V, ga, gb, ra, rb)
    flow = ra - ga * rho[0, 0].real
    assert abs(flow - flow_formula(w, V, ga, gb, ra, rb)) < 1e-10
    assert abs(gb * rho[1, 1].real - rb - flow) < 1e-10
    assert abs(rho[0, 1].real - V * D * w / (w**2 + W**2)) < 1e-10
    rate = 2 * V**2 * G / (w**2 + G**2)
    assert abs(flow - rate * (rho[0, 0] - rho[1, 1]).real) < 1e-10
    f = 0.8 * np.sqrt(ra * rb) * np.exp(1j * rng.uniform(0, 2 * np.pi))
    rho = steady_matrix(w, V, ga, gb, ra, rb, f)
    general = 2 * V * (V * G * D + G * f.imag - w * f.real) / (w**2 + W**2)
    assert abs(ra - ga * rho[0, 0].real - general) < 1e-10

# Example parameters (frequencies and rates/2pi in MHz)
splitting, zeta, l = 50000.0, 20.0, 2
g_singlet, g_triplet = 8.0, 10.0
fill_s, fill_t = 1.0, 0.25
mu = physical_constants["Bohr magneton in Hz/T"][0] * 1e-6
g_spin = abs(physical_constants["electron g factor"][0])
slope = (g_spin - 1) * mu


def coupling(M):
    return zeta * np.sqrt((l + M) * (l - M + 1)) / (2 * np.sqrt(2))


def crossing_field(M):
    return (splitting - zeta * (M - 1) / 2) / slope


V0 = coupling(0)
full_width = 2 * half_width(V0, g_singlet, g_triplet)

# Time-domain test: start in a, integrate the decay out of b
times = np.linspace(0, 0.8, 6001)
for w in (0.0, 20.0, -50.0):
    K = 2 * np.pi * generator(w, V0, g_singlet, g_triplet)
    step = expm(K * (times[1] - times[0]))
    amplitude = np.array([1.0, 0.0], dtype=complex)
    b_population = []
    for _ in times:
        b_population.append(abs(amplitude[1])**2)
        amplitude = step @ amplitude
    decayed = 2 * np.pi * g_triplet * simpson(b_population, x=times)
    expected = flow_formula(w, V0, g_singlet, g_triplet, 1, 0)
    assert abs(decayed - expected) < 1e-6


# Weak and strong coupling limits of the numerically measured width
def solved_flow(w, V):
    rho = steady_matrix(w, V, g_singlet, g_triplet, 1, 0)
    return g_triplet * rho[1, 1].real


weak_width = g_singlet + g_triplet
strong_factor = 2 * weak_width / np.sqrt(g_singlet * g_triplet)
measured_weak = measure_line(lambda x: solved_flow(x, 0.05), 200)[1]
measured_strong = measure_line(lambda x: solved_flow(x, 500.0), 20000)[1]
assert abs(measured_weak / weak_width - 1) < 1e-3
assert abs(measured_strong / (500 * strong_factor) - 1) < 1e-3
height_ratio = solved_flow(0, 0.02) / solved_flow(0, 0.01)
assert abs(height_ratio - 4) < 1e-3

# Full D term: core spin x outer spin x orbital momentum, 20 states
m = np.arange(l, -l - 1, -1.0)
lz = np.diag(m)
lp = np.diag(np.sqrt(l * (l + 1) - m[1:] * (m[1:] + 1)), 1)
sz, sp = np.diag([0.5, -0.5]), np.array([[0.0, 1.0], [0.0, 0.0]])
I2, IL = np.eye(2), np.eye(2 * l + 1)


def product(core, outer, orbit):
    return np.kron(np.kron(core, outer), orbit)


spin_dot = product(sz, sz, IL) + 0.5 * (product(sp, sp.T, IL)
                                        + product(sp.T, sp, IL))
P_singlet = 0.25 * np.eye(4 * (2 * l + 1)) - spin_dot
P_triplet = np.eye(4 * (2 * l + 1)) - P_singlet
spin_orbit = product(I2, sz, lz) + 0.5 * (product(I2, sp, lp.T)
                                          + product(I2, sp.T, lp))
Lz = product(I2, I2, lz)
Sz = product(sz, I2, IL) + product(I2, sz, IL)
total_M = np.diag(Lz + Sz)


def block(M, B):
    """Hamiltonian and spin projectors for one total projection M."""
    H = (splitting * P_singlet + zeta * spin_orbit
         + mu * B * (Lz + g_spin * Sz))
    pick = np.where(np.abs(total_M - M) < 1e-9)[0]
    part = np.ix_(pick, pick)
    return H[part], P_singlet[part], P_triplet[part]


def triplet_yield(M, B):
    """Probability that an atom excited to the singlet decays as triplet."""
    H, Ps, Pt = block(M, B)
    H = H - np.eye(len(H)) * np.trace(H) / len(H)
    K = -1j * H - 0.5 * (g_singlet * Ps + g_triplet * Pt)
    X = solve_continuous_lyapunov(K, -Ps.astype(complex))
    return g_triplet * np.trace(Pt @ X).real


def level_gap(M, B):
    energies = np.linalg.eigvalsh(block(M, B)[0])
    return energies[-1] - energies[-2]


rows = []
for M in (-1, 0, 1, 2):
    V, B_M = coupling(M), crossing_field(M)
    gap = minimize_scalar(lambda x: level_gap(M, B_M + x / slope),
                          bounds=(-40, 40), method="bounded").fun
    centre, width = measure_line(
        lambda x: triplet_yield(M, B_M + x / slope), 600)
    predicted = 2 * half_width(V, g_singlet, g_triplet)
    assert abs(gap / (2 * V) - 1) < 2e-3
    assert abs(centre) < 0.05
    assert abs(width / predicted - 1) < 2e-3
    for x in (0.0, 30.0, -90.0):
        two_level = flow_formula(x, V, g_singlet, g_triplet, 1, 0)
        assert abs(triplet_yield(M, B_M + x / slope) - two_level) < 2e-3
    rows.append((M, V, B_M, predicted, width, gap))

# Singlet mL = -2 has no partner and must give no line
assert triplet_yield(-2, crossing_field(0)) < 1e-5

# Sum of the four lines: singlet sublevels filled equally, triplet empty,
# all M detected equally
B_ref = crossing_field(0)


def summed_full(x):
    return sum(triplet_yield(M, B_ref + x / slope) for M in (-1, 0, 1, 2))


def summed_formula(x):
    return sum(flow_formula(x - slope * (crossing_field(M) - B_ref),
                            coupling(M), g_singlet, g_triplet, 1, 0)
               for M in (-1, 0, 1, 2))


sum_width = measure_line(summed_full, 600)[1]
sum_width_formula = measure_line(summed_formula, 600)[1]
assert abs(sum_width / sum_width_formula - 1) < 2e-3

# Example output
s0 = 4 * V0**2 / (g_singlet * g_triplet)
print(f"singlet-triplet splitting: {splitting/1000:.1f} GHz")
print(f"spin-orbit parameter zeta: {zeta:.1f} MHz")
print(f"singlet decay rate/2pi: {g_singlet:.1f} MHz")
print(f"triplet decay rate/2pi: {g_triplet:.1f} MHz")
print(f"singlet lifetime: {1e3/(2*np.pi*g_singlet):.2f} ns")
print(f"triplet lifetime: {1e3/(2*np.pi*g_triplet):.2f} ns")
print(f"filling rates singlet, triplet: {fill_s:.2f}, {fill_t:.2f} (relative)")
print(f"electron spin g factor: {g_spin:.5f}")
print(f"Bohr magneton/h: {mu/1000:.4f} GHz/T")
print(f"tuning slope: {slope/1000:.4f} GHz/T")
print(f"M=0 coupling V/2pi: {V0:.3f} MHz")
print(f"M=0 saturation parameter s: {s0:.3f}")
print(f"M=0 crossing field: {B_ref:.5f} T")
print(f"M=0 full width: {full_width:.3f} MHz")
print(f"M=0 full width in field: {1e3*full_width/slope:.3f} mT")
print(f"weak-coupling full width: {weak_width:.3f} MHz")
print(f"weak-coupling width in field: {1e3*weak_width/slope:.3f} mT")
print(f"strong-coupling estimate of width: {strong_factor*V0:.3f} MHz")
print(f"minimum level gap 2V/2pi: {2*V0:.3f} MHz")
print("M=0 detuning (MHz), flow J, singlet flux, triplet flux (relative):")
for w in (0.0, 18.0, 36.0, 72.0, 144.0):
    rho = steady_matrix(w, V0, g_singlet, g_triplet, fill_s, fill_t)
    out_s, out_t = g_singlet * rho[0, 0].real, g_triplet * rho[1, 1].real
    print(f"  {w:6.1f} {fill_s-out_s:8.4f} {out_s:8.4f} {out_t:8.4f}")
J_peak = flow_formula(0, V0, g_singlet, g_triplet, fill_s, fill_t)
J_limit = J_peak * (1 + s0) / s0
print(f"peak flow for V to infinity: {J_limit:.4f} (relative)")
print(f"singlet light change at centre: {-100*J_peak/fill_s:.2f} %")
print(f"triplet light change at centre: {100*J_peak/fill_t:.2f} %")
print("M, V/2pi (MHz), field (T), width formula, width full, gap full (MHz):")
for M, V, B_M, predicted, width, gap in rows:
    print(f"  {M:2d} {V:7.3f} {B_M:9.5f} {predicted:8.3f} {width:8.3f} {gap:8.3f}")
print(f"width of summed line, full D term: {sum_width:.3f} MHz")
print(f"width of summed line, four Lorentzians: {sum_width_formula:.3f} MHz")
print(f"width of summed line in field: {1e3*sum_width/slope:.3f} mT")
print("finished without a failed check")
```

Running it gives:

```
singlet-triplet splitting: 50.0 GHz
spin-orbit parameter zeta: 20.0 MHz
singlet decay rate/2pi: 8.0 MHz
triplet decay rate/2pi: 10.0 MHz
singlet lifetime: 19.89 ns
triplet lifetime: 15.92 ns
filling rates singlet, triplet: 1.00, 0.25 (relative)
electron spin g factor: 2.00232
Bohr magneton/h: 13.9962 GHz/T
tuning slope: 14.0287 GHz/T
M=0 coupling V/2pi: 17.321 MHz
M=0 saturation parameter s: 15.000
M=0 crossing field: 3.56483 T
M=0 full width: 72.000 MHz
M=0 full width in field: 5.132 mT
weak-coupling full width: 18.000 MHz
weak-coupling width in field: 1.283 mT
strong-coupling estimate of width: 69.714 MHz
minimum level gap 2V/2pi: 34.641 MHz
M=0 detuning (MHz), flow J, singlet flux, triplet flux (relative):
     0.0   0.4167   0.5833   0.6667
    18.0   0.3333   0.6667   0.5833
    36.0   0.2083   0.7917   0.4583
    72.0   0.0833   0.9167   0.3333
   144.0   0.0245   0.9755   0.2745
peak flow for V to infinity: 0.4444 (relative)
singlet light change at centre: -41.67 %
triplet light change at centre: 166.67 %
M, V/2pi (MHz), field (T), width formula, width full, gap full (MHz):
  -1  14.142   3.56555   59.699   59.710   28.290
   0  17.321   3.56483   72.000   72.000   34.641
   1  17.321   3.56412   72.000   71.987   34.634
   2  14.142   3.56341   59.699   59.678   28.273
width of summed line, full D term: 77.611 MHz
width of summed line, four Lorentzians: 77.618 MHz
width of summed line in field: 5.532 mT
finished without a failed check
```
